# Complex decay rates of three blocks in a circulating coolant loop: verification in Python

```python
"""Three equal thermal blocks in a one-way coolant loop.
Result under test: modes exp(-s t) have s = h/C and
s = (h + 3g/2)/C +/- i sqrt(3) g/(2C), while every reciprocal
conduction network has real s.
C: block heat capacity (J/K); g: coolant heat-capacity rate (W/K);
h: loss to ambient per block (W/K); temperatures are above ambient.
A resolved copper-and-water model sizes the effects of finite exchange,
copper gradients and water in the channels and lines. It omits water in
headers and pump, which can shift the complex rates more.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import expm

rng = np.random.default_rng(7)
C, g, h, T0 = 1.0, 1.0, 0.1, 20.0


def loop_matrix(capacities, flow, loss):
    """Matrix A of dT/dt = A T from the enthalpy balance of each block."""
    n = len(capacities)
    A = np.zeros((n, n))
    for j in range(n):
        A[j, j] -= (flow + loss) / capacities[j]
        A[j, j - 1] += flow / capacities[j]
    return A


def conduction_matrix(links, losses):
    """Symmetric conductance matrix G of C dT/dt = -G T."""
    return np.diag(links.sum(axis=1) + losses) - links


def by_imag(values):
    values = np.asarray(values, dtype=complex)
    return values[np.argsort(values.imag)]


def rate_formula(cap, flow, loss):
    a = (loss + 1.5 * flow) / cap
    w = np.sqrt(3) * flow / (2 * cap)
    return np.array([a - 1j * w, loss / cap, a + 1j * w])


# Rates of the loop: diagonalization against the formula.
for cap, flow, loss in [(C, g, h), (2.3, 0.7, 0.04), (0.4, 1.9, 0.6)]:
    numeric = by_imag(-np.linalg.eigvals(loop_matrix([cap] * 3, flow, loss)))
    assert np.allclose(numeric, rate_formula(cap, flow, loss), atol=1e-10)
A = loop_matrix([C] * 3, g, h)
rates = by_imag(-np.linalg.eigvals(A))
a, omega = rates[2].real, rates[2].imag

# Reciprocal networks: unequal capacities, links and losses.
largest_imag = 0.0
for _ in range(500):
    links = np.triu(rng.uniform(0, 2, (3, 3)), 1)
    links = links + links.T
    G = conduction_matrix(links, rng.uniform(0.01, 1, 3))
    caps = rng.uniform(0.2, 5, 3)
    s = -np.linalg.eigvals(-G / caps[:, None])
    largest_imag = max(largest_imag, np.max(np.abs(s.imag)))
    assert np.min(s.real) > 0
assert largest_imag < 1e-9

# Reciprocal counterpart and added conduction between every pair.
pairs = np.ones((3, 3)) - np.eye(3)
G_half = conduction_matrix(0.5 * g * pairs, np.full(3, h))
reciprocal_rates = np.linalg.eigvalsh(G_half / C)
assert np.allclose(reciprocal_rates, [h / C, a, a], atol=1e-10)
K = 0.2
extra = conduction_matrix(K * pairs, np.zeros(3)) / C
bridged = by_imag(-np.linalg.eigvals(A - extra))
assert abs(bridged[2] - (rates[2] + 3 * K / C)) < 1e-10

# Two storage nodes stay real, but two blocks joined by lines that store
# enough water need not. Unequal capacities can make three nodes real too.
for _ in range(300):
    M = rng.uniform(0, 3, (2, 2))
    M[0, 0] *= -1
    M[1, 1] *= -1
    assert np.max(np.abs(np.linalg.eigvals(M).imag)) < 1e-12
unequal_caps = [1.0, 10.0, 100.0]
unequal = -np.linalg.eigvals(loop_matrix(unequal_caps, g, h))
assert np.max(np.abs(unequal.imag)) < 1e-10
unequal = np.sort(unequal.real)


# Transient after heating block 1: integrated balances against formula.
def balances(t, T):
    return [(g * (T[2] - T[0]) - h * T[0]) / C,
            (g * (T[0] - T[1]) - h * T[1]) / C,
            (g * (T[1] - T[2]) - h * T[2]) / C]


def transient(t):
    phase = 2 * np.pi * np.arange(3)[:, None] / 3
    x = g * np.atleast_1d(t) / C
    wave = np.exp(-1.5 * x) * np.cos(np.sqrt(3) / 2 * x - phase)
    return T0 / 3 * np.exp(-h * x / g) * (1 + 2 * wave)


times = np.linspace(0, 8, 8001)
solution = solve_ivp(balances, (0, 8), [T0, 0, 0], t_eval=times,
                     method="DOP853", rtol=1e-11, atol=1e-12)
assert solution.success
assert np.max(np.abs(solution.y - transient(times))) < 1e-7
deviation = solution.y[0] - solution.y.mean(axis=0)
t_cross = np.pi / (2 * omega)
t_low = (np.pi - np.arctan(a / omega)) / omega
low = -2 * T0 / 3 * np.exp(-a * t_low) * omega / np.hypot(a, omega)
index = np.argmin(deviation)
assert abs(times[index] - t_low) < 0.002
assert abs(deviation[index] - low) < 1e-6
assert abs(np.interp(t_cross, times, deviation)) < 1e-5

# Equal blocks with equal losses and no other heat store: conduction
# gives no undershoot.
for _ in range(60):
    links = np.triu(rng.uniform(0, 2, (3, 3)), 1)
    links = links + links.T
    step = expm(-0.1 * conduction_matrix(links, np.full(3, h)) / C)
    T = np.array([T0, 0.0, 0.0])
    for _ in range(80):
        T = step @ T
        assert T[0] - T.mean() > -1e-10

# Rough room-temperature material values and geometry, SI units.
# C is that of a solid cube; the channels would remove about 4% of it.
# Pressure drops assume developed laminar flow. The entry length of a line,
# about 17 mm, exceeds its 15 mm, so its drop and the pump heat come out low:
# developing flow gives about 1.4 mW, or 1.5 mW with exit losses.
rho_cu, cp_cu, k_cu = 8960.0, 385.0, 400.0
rho_w, cp_w, k_w, mu_w = 997.0, 4180.0, 0.60, 0.89e-3
n_channels, d_channel = 100, 0.15e-3
d_line, length_line = 0.7e-3, 15e-3
nusselt = 3.66  # developed laminar flow, uniform wall temperature
edge = (C / (rho_cu * cp_cu)) ** (1 / 3)
area_channels = n_channels * np.pi * d_channel**2 / 4
area_line = np.pi * d_line**2 / 4
volume_flow = g / (rho_w * cp_w)
water_block = rho_w * cp_w * area_channels * edge
water_line = rho_w * cp_w * area_line * length_line
UA = nusselt * k_w * np.pi * n_channels * edge
axial = k_cu * (edge**2 - area_channels) / edge
v_channel = volume_flow / area_channels
v_line = volume_flow / area_line
re_channel = rho_w * v_channel * d_channel / mu_w
re_line = rho_w * v_line * d_line / mu_w
drop_channel = 32 * mu_w * edge * v_channel / d_channel**2
drop_line = 32 * mu_w * length_line * v_line / d_line**2
pump_heat = 3 * (drop_channel + drop_line) * volume_flow
pump_rise = pump_heat / (3 * h)
h_air = 10.0  # rough natural convection, W/(m^2 K)
h_rad = 4 * constants.sigma * 300.0**3  # black surface near 300 K
bare_loss = 6 * edge**2 * (h_air + h_rad)
assert max(re_channel, re_line) < 2000
assert bare_loss < h


def resolved_matrix(N, exchange, conduct, store_block, store_line):
    """N copper, N channel-water and N line-water cells per block."""
    M = np.zeros((9 * N, 9 * N))
    for b in range(3):
        start = 3 * N * b
        for i in range(N):
            cu, w, line = start + i, start + N + i, start + 2 * N + i
            c_cu, c_w, c_line = C / N, store_block / N, store_line / N
            M[cu, cu] -= (h / N + exchange / N) / c_cu
            M[cu, w] += exchange / N / c_cu
            for neighbour in (i - 1, i + 1):
                if 0 <= neighbour < N:
                    M[cu, cu] -= conduct * N / c_cu
                    M[cu, start + neighbour] += conduct * N / c_cu
            upstream = w - 1 if i > 0 else (start - 1) % (9 * N)
            M[w, w] -= (g + exchange / N) / c_w
            M[w, upstream] += g / c_w
            M[w, cu] += exchange / N / c_w
            M[line, line] -= g / c_line
            M[line, line - 1] += g / c_line
    return M


def slow_rates(M):
    s = -np.linalg.eigvals(M)
    return by_imag(s[np.argsort(np.abs(s))[:3]])


N = 36
tiny = 1e-3
ideal = slow_rates(resolved_matrix(N, 200.0, 1e3, tiny, tiny))
assert np.max(np.abs(ideal - rates)) < 0.02  # residual storage, exchange
exchange_only = slow_rates(resolved_matrix(N, UA, axial, tiny, tiny))
storage_only = slow_rates(
    resolved_matrix(N, 200.0, 1e3, water_block, water_line))
full_matrix = resolved_matrix(N, UA, axial, water_block, water_line)
full = slow_rates(full_matrix)
coarse = slow_rates(
    resolved_matrix(N // 2, UA, axial, water_block, water_line))
grid_change = np.max(np.abs(full - coarse))
assert grid_change < 0.04  # first-order upwind cells
# Refining the cells further takes the imaginary part to about 1.00 1/s, the
# relative shift to about 7% and the undershoot to about -0.23 K at 2.18 s.
assert full[2].imag > 0.3
shift = abs(full[2] - rates[2]) / abs(rates[2])
assert shift < 0.3

# Copper and channel water of block 1 start hot in the resolved model.
dt = 0.02
propagator = expm(dt * full_matrix)
state = np.zeros(9 * N)
state[:2 * N] = T0
full_low, full_time = np.inf, 0.0
for n in range(1, 301):
    state = propagator @ state
    copper = np.array([state[3 * N * b:3 * N * b + N].mean()
                       for b in range(3)])
    difference = copper[0] - copper.mean()
    if difference < full_low:
        full_low, full_time = difference, n * dt
assert full_low < 0


def show(label, value, unit):
    print(f"{label}: {value} {unit}")


def cfmt(z):
    return f"{z.real:.4f} +/- {abs(z.imag):.4f}i"


show("Block capacity C", f"{C:.1f}", "J/K")
show("Coolant capacity rate g", f"{g:.1f}", "W/K")
show("Ambient loss h per block", f"{h:.1f}", "W/K")
show("Slow decay rate", f"{rates[1].real:.4f}", "1/s")
show("Complex decay rates", cfmt(rates[2]), "1/s")
show("Slow time constant", f"{1 / rates[1].real:.2f}", "s")
show("Complex-pair envelope time", f"{1 / a:.3f}", "s")
show("Oscillation period", f"{2 * np.pi / omega:.3f}", "s")
show("Envelope factor per period", f"{np.exp(-2*np.pi*a/omega):.2e}", "")
show("Largest |Im s|, 500 reciprocal nets", f"{largest_imag:.1e}", "1/s")
show("Rates with reciprocal g/2 links",
     ", ".join(f"{x:.4f}" for x in reciprocal_rates), "1/s")
show("Added pair conductance K", f"{K:.1f}", "W/K")
show("Complex rates with added K", cfmt(bridged[2]), "1/s")
show("Unequal capacities", unequal_caps, "J/K")
show("Their loop rates", ", ".join(f"{x:.5f}" for x in unequal), "1/s")
show("Initial rise of block 1", f"{T0:.1f}", "K")
for label, t in [("1 s", 1.0), ("lowest deviation", t_low)]:
    values = ", ".join(f"{x:.4f}" for x in transient(t)[:, 0])
    show(f"Block rises 1,2,3 at {label}", values, "K")
show("Block 1 crosses mean at", f"{t_cross:.3f}", "s")
show("Lowest deviation at", f"{t_low:.3f}", "s")
show("Lowest deviation from mean", f"{1e3 * low:.1f}", "mK")
show("Reciprocal g/2 deviation then",
     f"{2e3 * T0 / 3 * np.exp(-a * t_low):.1f}", "mK")
show("Copper cube edge", f"{1e3 * edge:.2f}", "mm")
show("Water flow", f"{60e6 * volume_flow:.2f}", "mL/min")
show("Water-copper conductance UA", f"{UA:.2f}", "W/K")
show("Exchange effectiveness", f"{1 - np.exp(-UA / g):.4f}", "")
show("Copper axial conductance", f"{axial:.2f}", "W/K")
show("Water capacity in one block", f"{water_block:.4f}", "J/K")
show("Water capacity in one line", f"{water_line:.4f}", "J/K")
show("Line transit time", f"{1e3 * water_line / g:.1f}", "ms")
show("Reynolds number, channel", f"{re_channel:.0f}", "")
show("Reynolds number, line", f"{re_line:.0f}", "")
show("Pressure drop per block", f"{drop_channel / 1e3:.2f}", "kPa")
show("Developed-flow pressure drop per line", f"{drop_line / 1e3:.2f}", "kPa")
show("Developed-flow pump heat in whole loop", f"{1e3 * pump_heat:.2f}", "mW")
show("Steady rise from developed-flow pump heat", f"{1e3 * pump_rise:.2f}", "mK")
show("Bare cube loss, air + radiation", f"{bare_loss:.4f}", "W/K")
show("Resolved model, ideal limit", cfmt(ideal[2]), "1/s")
show("With finite exchange and gradients", cfmt(exchange_only[2]), "1/s")
show("With water storage and transit", cfmt(storage_only[2]), "1/s")
show("With all these effects", cfmt(full[2]), "1/s")
show("Slow rate with all these effects", f"{full[1].real:.4f}", "1/s")
show("Relative shift of complex rate", f"{100 * shift:.1f}", "%")
show("Rate change on halving the cells", f"{grid_change:.4f}", "1/s")
show("Resolved lowest deviation", f"{1e3 * full_low:.1f}", "mK")
show("Resolved lowest deviation at", f"{full_time:.2f}", "s")
print("checks complete")
```

Printed output:

```
Block capacity C: 1.0 J/K
Coolant capacity rate g: 1.0 W/K
Ambient loss h per block: 0.1 W/K
Slow decay rate: 0.1000 1/s
Complex decay rates: 1.6000 +/- 0.8660i 1/s
Slow time constant: 10.00 s
Complex-pair envelope time: 0.625 s
Oscillation period: 7.255 s
Envelope factor per period: 9.09e-06 
Largest |Im s|, 500 reciprocal nets: 0.0e+00 1/s
Rates with reciprocal g/2 links: 0.1000, 1.6000, 1.6000 1/s
Added pair conductance K: 0.2 W/K
Complex rates with added K: 2.2000 +/- 0.8660i 1/s
Unequal capacities: [1.0, 10.0, 100.0] J/K
Their loop rates: 0.00252, 0.11941, 1.09907 1/s
Initial rise of block 1: 20.0 K
Block rises 1,2,3 at 1 s: 7.7763, 6.9361, 3.3844 K
Block rises 1,2,3 at lowest deviation: 5.1118, 5.5438, 5.0979 K
Block 1 crosses mean at: 1.814 s
Lowest deviation at: 2.387 s
Lowest deviation from mean: -139.4 mK
Reciprocal g/2 deviation then: 292.8 mK
Copper cube edge: 6.62 mm
Water flow: 14.40 mL/min
Water-copper conductance UA: 4.57 W/K
Exchange effectiveness: 0.9896 
Copper axial conductance: 2.54 W/K
Water capacity in one block: 0.0487 J/K
Water capacity in one line: 0.0241 J/K
Line transit time: 24.1 ms
Reynolds number, channel: 23 
Reynolds number, line: 489 
Pressure drop per block: 1.14 kPa
Developed-flow pressure drop per line: 0.54 kPa
Developed-flow pump heat in whole loop: 1.21 mW
Steady rise from developed-flow pump heat: 4.03 mK
Bare cube loss, air + radiation: 0.0042 W/K
Resolved model, ideal limit: 1.5987 +/- 0.8674i 1/s
With finite exchange and gradients: 1.6233 +/- 0.9196i 1/s
With water storage and transit: 1.5264 +/- 0.8685i 1/s
With all these effects: 1.5734 +/- 0.9802i 1/s
Slow rate with all these effects: 0.0932 1/s
Relative shift of complex rate: 6.4 %
Rate change on halving the cells: 0.0185 1/s
Resolved lowest deviation: -223.5 mK
Resolved lowest deviation at: 2.22 s
checks complete
```
